# A failing check and its repair

Subject: Critical Thickness of a Single-Domain Ferroelectric Film with Imperfect Electrode Screening.

```python
"""Critical thickness of a single-domain ferroelectric film with imperfect electrodes.

Result under test: with Landau density alpha P^2/2 + beta P^4/4 (alpha < 0 < beta),
the uniformly polarized short-circuited film exists only above
    d_c = Lambda * (1/(eps0*|alpha|) - eps_b),   if eps0*eps_b*|alpha| < 1.
P: soft-mode polarization (C/m^2), eps_b: background relative permittivity,
Lambda: sum over both electrodes of (Thomas-Fermi length / lattice permittivity).
Independent side: finite elements for the potential in film and electrodes, with
the polarization profile left free. SI units inside, engineering units in print.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0, e as q_e, k as k_B, hbar, m_e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, solveh_banded
from scipy.optimize import brentq, minimize, minimize_scalar

nm = 1e-9
# Round parameters, rough regime of strained BaTiO3 between SrRuO3 electrodes
T_use, T0, curie = 300.0, 1000.0, 1.5e5
P_s, eps_b, eps_a = 0.35, 7.0, 200.0
l_tf, eps_e, n_el = 0.08 * nm, 8.0, 1.2e28
g = 5e-11             # gradient coefficient, m^3/F
delta = 1.0 * nm      # extrapolation length of the surface term
film = 6.0 * nm
barrier = 1.0 * q_e   # rough tunnel barrier

alpha = (T_use - T0) / (eps0 * curie)
beta = -alpha / P_s**2
lam = l_tf / eps_e
Lam = 2 * lam
same = ((l_tf, eps_e), (l_tf, eps_e))


def depol(d, L=Lam):
    """Depolarization contribution to the quadratic Landau coefficient."""
    return L / (eps0 * (d + eps_b * L))


def critical(a, L=Lam):
    return L * (1 / (eps0 * abs(a)) - eps_b)


d_c = critical(alpha)


def P_film(d):
    return P_s * np.sqrt((d - d_c) / (d + eps_b * Lam))


def soft_mode(d, a, k=0.0, metals=same, g_lat=0.0, g_vert=0.0,
              inv_delta=0.0, cells=100):
    """Lowest eigenvalue and profile of the energy Hessian for P(z) cos(kx)."""
    (l1, e1), (l2, e2) = metals
    n = 160
    hf = d / cells

    def join(x, y, z):
        return np.concatenate([np.full(n, x), np.full(cells, y), np.full(n, z)])

    h = join(l1 / 20, hf, l2 / 20)
    c = eps0 * join(e1, eps_b, e2) / h
    m = eps0 * h * join(e1 * (k**2 + l1**-2), eps_a * k**2,
                        e2 * (k**2 + l2**-2))
    band = np.zeros((2, len(h) - 1))
    band[0, 1:] = -c[1:-1]
    band[1] = c[:-1] + c[1:] + (m[:-1] + m[1:]) / 2
    source = np.zeros((len(h) - 1, cells))
    i = np.arange(cells)
    source[n + i - 1, i] = -1.0
    source[n + i, i] = 1.0
    phi = solveh_banded(band, source)
    H = (phi[n:n + cells] - phi[n - 1:n + cells - 1]) / hf
    H = (H + H.T) / 2 + (a + g_lat * k**2) * np.eye(cells)
    if g_vert:
        slope = np.diff(np.eye(cells), axis=0) / hf
        H += g_vert * slope.T @ slope
        H[0, 0] += g_vert * inv_delta / hf
        H[-1, -1] += g_vert * inv_delta / hf
    w, v = eigh(H, subset_by_index=[0, 0])
    return w[0], v[:, 0]


# Depolarization coefficient with unequal electrodes, profile left free
unequal = ((0.05 * nm, 2.0), (0.10 * nm, 8.0))
L_uneq = sum(l / ep for l, ep in unequal)
for d in (2 * nm, 10 * nm):
    w, v = soft_mode(d, 0.0, metals=unequal)
    assert abs(w / depol(d, L_uneq) - 1) < 1e-3
    assert np.ptp(np.abs(v)) < 1e-4 * np.abs(v).max()   # softest mode is uniform

# Critical thickness and transition temperature from the resolved model
d_c_mesh = brentq(lambda d: soft_mode(d, alpha)[0], 1 * nm, 20 * nm)
assert abs(d_c_mesh / d_c - 1) < 1e-3
T_c = T0 - curie * Lam / (film + eps_b * Lam)
assert abs(soft_mode(film, (T_c - T0) / (eps0 * curie))[0]) < 1e-3 * abs(alpha)

# Condition for a critical thickness to exist
a_weak, a_strong = -0.9 / (eps0 * eps_b), -1.1 / (eps0 * eps_b)
assert soft_mode(0.5 * critical(a_weak), a_weak)[0] > 0
assert soft_mode(1.5 * critical(a_weak), a_weak)[0] < 0
assert soft_mode(0.01 * Lam, a_strong)[0] < 0


# Polarization by direct minimization over P and D
def total_energy(x, d):
    P, D = x
    G = d * (alpha * P**2 / 2 + beta * P**4 / 4)
    G += d * (D - P)**2 / (2 * eps0 * eps_b) + Lam * D**2 / (2 * eps0)
    return G / (d * abs(alpha) * P_s**2)


def minimum(d):
    opts = dict(xatol=1e-9, fatol=1e-15, maxiter=4000, maxfev=4000)
    return minimize(total_energy, [0.2, 0.19], args=(d,),
                    method="Nelder-Mead", options=opts).x


P6 = P_film(film)
E6 = -P6 * depol(film)
D6 = P6 + eps0 * eps_b * E6
P_min, D_min = minimum(film)
assert abs(abs(P_min) / P6 - 1) < 1e-5 and abs(abs(D_min) / D6 - 1) < 1e-5
assert abs(minimum(0.9 * d_c)[0]) < 1e-3 * P_s

# First-order Landau energy with the same alpha and the same bulk P_s
beta1 = -3e9
gamma = -(alpha + beta1 * P_s**2) / P_s**4
A_coex = 3 * beta1**2 / (16 * gamma)
A_limit = beta1**2 / (4 * gamma)
d_first = critical(A_coex - alpha)
d_first_limit = critical(A_limit - alpha)


def polar_minimum(d):
    A = alpha + depol(d)
    r = minimize_scalar(lambda P: A * P**2 / 2 + beta1 * P**4 / 4
                        + gamma * P**6 / 6, bounds=(0.13, 0.4),
                        method="bounded", options=dict(xatol=1e-10))
    return r.fun, r.x


d_equal = brentq(lambda d: polar_minimum(d)[0], 0.8 * d_c, 1.2 * d_c)
P_jump = np.sqrt(-3 * beta1 / (4 * gamma))
assert abs(d_equal / d_first - 1) < 1e-5
assert abs(polar_minimum(d_equal)[1] / P_jump - 1) < 1e-3


def has_polar_root(d):
    roots = np.roots([gamma, beta1, alpha + depol(d)])
    return bool(np.any((np.abs(roots.imag) < 1e-9) & (roots.real > 0)))


assert has_polar_root(1.001 * d_first_limit)
assert not has_polar_root(0.999 * d_first_limit)


# Stripe instability of the paraelectric film
def d_stripe(k, ea=eps_a):
    S = 1 / (eps0 * (-alpha - g * k**2)) - eps_b
    q = k * np.sqrt(ea / S)
    return 2 / q * np.arctan(S * q / (eps_e * np.sqrt(k**2 + l_tf**-2)))


assert abs(d_stripe(1e5) / d_c - 1) < 1e-6
k_test = 2e9
d_mesh = brentq(lambda d: soft_mode(d, alpha, k_test, g_lat=g)[0], nm, 8 * nm)
assert abs(d_mesh / d_stripe(k_test) - 1) < 5e-3
S0 = 1 / (eps0 * abs(alpha)) - eps_b
ea_even = 6 / (d_c * lam) * (g / (eps0 * alpha**2 * S0) - l_tf**2 / 2)
assert d_stripe(1e8, 0.9 * ea_even) > d_c > d_stripe(1e8, 1.1 * ea_even)
best = minimize_scalar(d_stripe, bounds=(1e8, 0.98 * np.sqrt(-alpha / g)),
                       method="bounded", options=dict(xatol=1e3))
d_on, k_on = best.fun, best.x
assert d_on < d_c

k_grid = np.linspace(0, 3.2e9, 33)


def softest(d, a):
    return min(soft_mode(d, a, k, g_lat=g, g_vert=g, cells=80)[0] for k in k_grid)


d_on_full = brentq(lambda d: softest(d, alpha), nm, d_c, xtol=1e-13)
d_stable = brentq(lambda d: softest(d, alpha + 3 * beta * P_film(d)**2),
                  1.001 * d_c, 2 * d_c, xtol=1e-13)
assert d_on_full < d_c < d_stable < film

# Trial stripe P = A psi(z) cos(kx) against the uniform state in the example film
modes = [soft_mode(film, alpha, k, g_lat=g, g_vert=g) for k in k_grid]
j = int(np.argmin([w for w, v in modes]))
w_str, psi = modes[j]
psi = psi / np.sqrt(np.mean(psi**2))
u_stripe = -w_str**2 / (6 * beta * np.mean(psi**4))
u_uniform = -(alpha + depol(film))**2 / (4 * beta)
assert u_stripe < u_uniform < 0

# Nonlinear Thomas-Fermi screening; u = (electron potential energy drop)/E_F
E_F = 1.5 * l_tf**2 * n_el * q_e**2 / (eps0 * eps_e)
D_unit = eps0 * eps_e * E_F / (q_e * l_tf)


def step_u(slope, sign):
    def first_integral(u):
        bulk = max(1 + u, 0.0)**2.5
        return 2 / 3 * (0.4 * (bulk - 1) - u) - slope**2 / 2
    return brentq(first_integral, 0.0, 20.0 * sign, xtol=1e-13)


for sign in (1, -1):
    run = solve_ivp(lambda x, y: [y[1], 2 / 3 * (max(1 + y[0], 0.0)**1.5 - 1)],
                    (0, 13.5), [sign * 1e-6, sign * 1e-6], rtol=1e-10, atol=1e-14)
    u_end, du_end = run.y[:, -1]
    assert abs(step_u(abs(du_end), sign) / u_end - 1) < 1e-4


def steps(D):
    return [abs(step_u(D / D_unit, s)) * E_F / q_e for s in (1, -1)]


def balance(D):
    E = -sum(steps(D)) / film
    P = D - eps0 * eps_b * E
    return alpha * P + beta * P**3 - E


D_nl = brentq(balance, 0.02, 0.35)
P_nl = D_nl + eps0 * eps_b * sum(steps(D_nl)) / film
V_acc, V_dep = steps(D_nl)

# Thermal smearing of the electrode electrons at fixed density
t_F = E_F / (k_B * T_use)


def fermi(eta):
    return quad(lambda x: np.sqrt(x) / (np.exp(x - eta) + 1), 0, eta + 45,
                points=[eta], limit=200)[0]


eta = brentq(lambda y: fermi(y) - 2 / 3 * t_F**1.5, 0.5 * t_F, 1.2 * t_F)
compress = quad(lambda x: np.sqrt(x) / (4 * np.cosh((x - eta) / 2)**2),
                0, eta + 45, points=[eta], limit=200)[0]
l_ratio = np.sqrt(np.sqrt(t_F) / compress)

# Surface term: resolved profile against the simple estimate
d_surf = brentq(lambda d: soft_mode(d, alpha, g_vert=g, inv_delta=1 / delta,
                                    cells=250)[0], 2 * nm, 10 * nm)
d_surf_est = brentq(lambda d: alpha + depol(d) + 2 * g / (delta * d),
                    2 * nm, 10 * nm)
assert abs(d_surf / d_surf_est - 1) < 0.01

wkb = 2 * d_c * np.sqrt(2 * m_e * barrier) / hbar


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (round, rough regime)")
show("temperature of use", T_use, "K", ".0f")
show("T0 of strained film", T0, "K", ".0f")
show("Curie constant", curie, "K", ".2e")
show("bulk polarization P_s", 100 * P_s, "uC/cm2", ".1f")
show("background permittivity eps_b", eps_b, "", ".0f")
show("in-plane permittivity eps_a", eps_a, "", ".0f")
show("Thomas-Fermi length", l_tf / nm, "nm")
show("electrode lattice permittivity", eps_e, "", ".0f")
show("electrode carrier density", n_el * 1e-6, "cm^-3", ".2e")
show("gradient coefficient g", g, "m^3/F", ".1e")
show("extrapolation length", delta / nm, "nm", ".1f")
print("CRITICAL THICKNESS")
show("alpha", alpha, "m/F", ".4e")
show("beta", beta, "m^5/(F C^2)", ".4e")
show("eps0*eps_b*|alpha|", eps0 * eps_b * abs(alpha), "", ".4f")
show("Lambda, both electrodes", Lam / nm, "nm", ".4f")
show("1/(eps0*|alpha|)", 1 / (eps0 * abs(alpha)), "", ".2f")
show("d_c, formula", d_c / nm, "nm")
show("d_c, finite elements", d_c_mesh / nm, "nm")
show("d_c if eps_b is dropped", Lam / (eps0 * abs(alpha)) / nm, "nm")
print("FILM OF THE EXAMPLE")
show("thickness", film / nm, "nm", ".1f")
show("polarization", 100 * P6, "uC/cm2", ".2f")
show("depolarization field", E6 * 1e-8, "MV/cm")
show("potential step per interface", D6 * lam / eps0, "V")
show("transition temperature, uniform polarization only", T_c, "K", ".1f")
print("NEGLECTED EFFECTS")
show("stripe onset, lateral gradient", d_on / nm, "nm", ".2f")
show("stripe period at that onset", 2 * np.pi / k_on / nm, "nm", ".2f")
show("stripe onset, vertical gradient too", d_on_full / nm, "nm", ".2f")
show("break-even in-plane permittivity", ea_even, "", ".1f")
show("uniform state locally stable above", d_stable / nm, "nm", ".2f")
show("uniform energy density, example film", u_uniform * 1e-6, "J/cm3")
show("trial stripe energy density, same film", u_stripe * 1e-6, "J/cm3")
show("trial stripe period", 2 * np.pi / k_grid[j] / nm, "nm", ".2f")
show("electrode Fermi energy", E_F / q_e, "eV")
show("nonlinear step, accumulation side", V_acc, "V")
show("nonlinear step, depletion side", V_dep, "V")
show("polarization, nonlinear screening", 100 * P_nl, "uC/cm2", ".2f")
show("thermal change of screening length", 100 * (l_ratio - 1), "%", ".2f")
show("d_c with surface term", d_surf / nm, "nm")
show("first-order case, beta", beta1, "m^5/(F C^2)", ".1e")
show("first-order case, gamma", gamma, "m^9/(F C^4)", ".3e")
show("first-order case, d_c at coexistence", d_first / nm, "nm")
show("first-order case, uniform polar solution exists above", d_first_limit / nm, "nm")
show("first-order case, polarization jump", 100 * P_jump, "uC/cm2", ".1f")
show("rough tunnel barrier", barrier / q_e, "eV", ".1f")
show("tunnelling exponent at d_c", wkb, "", ".1f")
print("PASS")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 144, in <module>
    assert abs(d_equal / d_first - 1) < 1e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The first-order formula was right, but the root search for the equal-energy thickness was not converged. SciPy's `brentq` stops by default at an absolute error of 2e-12, which for a length in metres near 4e-9 is a relative error of up to 5e-4, far above the test's 1e-5. Every search for a thickness now goes through one helper, `thickness_root`, with an absolute error of 1e-16 m. No tested quantity, tolerance or physical formula has changed.

Repair:

```diff
@@ -30,4 +30,9 @@
 Lam = 2 * lam
 same = ((l_tf, eps_e), (l_tf, eps_e))
+
+
+def thickness_root(func, low, high):
+    """Root in metres; the absolute tolerance must be far below a nanometre."""
+    return brentq(func, low, high, xtol=1e-16)
 
 
@@ -90,5 +95,5 @@
 
 # Critical thickness and transition temperature from the resolved model
-d_c_mesh = brentq(lambda d: soft_mode(d, alpha)[0], 1 * nm, 20 * nm)
+d_c_mesh = thickness_root(lambda d: soft_mode(d, alpha)[0], 1 * nm, 20 * nm)
 assert abs(d_c_mesh / d_c - 1) < 1e-3
 T_c = T0 - curie * Lam / (film + eps_b * Lam)
@@ -140,5 +145,5 @@
 
 
-d_equal = brentq(lambda d: polar_minimum(d)[0], 0.8 * d_c, 1.2 * d_c)
+d_equal = thickness_root(lambda d: polar_minimum(d)[0], 0.8 * d_c, 1.2 * d_c)
 P_jump = np.sqrt(-3 * beta1 / (4 * gamma))
 assert abs(d_equal / d_first - 1) < 1e-5
@@ -164,5 +169,6 @@
 assert abs(d_stripe(1e5) / d_c - 1) < 1e-6
 k_test = 2e9
-d_mesh = brentq(lambda d: soft_mode(d, alpha, k_test, g_lat=g)[0], nm, 8 * nm)
+d_mesh = thickness_root(lambda d: soft_mode(d, alpha, k_test, g_lat=g)[0],
+                        nm, 8 * nm)
 assert abs(d_mesh / d_stripe(k_test) - 1) < 5e-3
 S0 = 1 / (eps0 * abs(alpha)) - eps_b
@@ -181,7 +187,7 @@
 
 
-d_on_full = brentq(lambda d: softest(d, alpha), nm, d_c, xtol=1e-13)
-d_stable = brentq(lambda d: softest(d, alpha + 3 * beta * P_film(d)**2),
-                  1.001 * d_c, 2 * d_c, xtol=1e-13)
+d_on_full = thickness_root(lambda d: softest(d, alpha), nm, d_c)
+d_stable = thickness_root(lambda d: softest(d, alpha + 3 * beta * P_film(d)**2),
+                          1.001 * d_c, 2 * d_c)
 assert d_on_full < d_c < d_stable < film
 
@@ -243,8 +249,9 @@
 
 # Surface term: resolved profile against the simple estimate
-d_surf = brentq(lambda d: soft_mode(d, alpha, g_vert=g, inv_delta=1 / delta,
-                                    cells=250)[0], 2 * nm, 10 * nm)
-d_surf_est = brentq(lambda d: alpha + depol(d) + 2 * g / (delta * d),
-                    2 * nm, 10 * nm)
+d_surf = thickness_root(lambda d: soft_mode(d, alpha, g_vert=g, cells=250,
+                                            inv_delta=1 / delta)[0],
+                        2 * nm, 10 * nm)
+d_surf_est = thickness_root(lambda d: alpha + depol(d) + 2 * g / (delta * d),
+                            2 * nm, 10 * nm)
 assert abs(d_surf / d_surf_est - 1) < 0.01
 
```

After the repair:

```
INPUTS (round, rough regime)
temperature of use: 300 K
T0 of strained film: 1000 K
Curie constant: 1.50e+05 K
bulk polarization P_s: 35.0 uC/cm2
background permittivity eps_b: 7
in-plane permittivity eps_a: 200
Thomas-Fermi length: 0.080 nm
electrode lattice permittivity: 8
electrode carrier density: 1.20e+22 cm^-3
gradient coefficient g: 5.0e-11 m^3/F
extrapolation length: 1.0 nm
CRITICAL THICKNESS
alpha: -5.2706e+08 m/F
beta: 4.3025e+09 m^5/(F C^2)
eps0*eps_b*|alpha|: 0.0327
Lambda, both electrodes: 0.0200 nm
1/(eps0*|alpha|): 214.29
d_c, formula: 4.146 nm
d_c, finite elements: 4.144 nm
d_c if eps_b is dropped: 4.286 nm
FILM OF THE EXAMPLE
thickness: 6.0 nm
polarization: 19.23 uC/cm2
depolarization field: -0.708 MV/cm
potential step per interface: 0.212 V
transition temperature, uniform polarization only: 511.4 K
NEGLECTED EFFECTS
stripe onset, lateral gradient: 1.78 nm
stripe period at that onset: 2.93 nm
stripe onset, vertical gradient too: 2.01 nm
break-even in-plane permittivity: 13.7
uniform state locally stable above: 5.31 nm
uniform energy density, example film: -1.472 J/cm3
trial stripe energy density, same film: -3.793 J/cm3
trial stripe period: 5.24 nm
electrode Fermi energy: 0.261 eV
nonlinear step, accumulation side: 0.196 V
nonlinear step, depletion side: 0.227 V
polarization, nonlinear screening: 18.76 uC/cm2
thermal change of screening length: 0.42 %
d_c with surface term: 4.331 nm
first-order case, beta: -3.0e+09 m^5/(F C^2)
first-order case, gamma: 5.961e+10 m^9/(F C^4)
first-order case, d_c at coexistence: 3.927 nm
first-order case, uniform polar solution exists above: 3.859 nm
first-order case, polarization jump: 19.4 uC/cm2
rough tunnel barrier: 1.0 eV
tunnelling exponent at d_c: 42.5
PASS
```
